# Direct flux from a cylindrical effusion crucible and its cutoff angle: a numerical check

```python
# Result under test: atoms flying straight from a flat melt out of a cylindrical
# crucible make an angle theta with the axis that obeys tan(theta) <= 2 R / L.
# R: inner radius (cm), L: depth of melt below lip (cm), D: lip to substrate (cm),
# open fraction: part of the melt whose atoms clear the lip at a given angle,
# direct share: part of all evaporated atoms that leave without a wall hit.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

R, L, D = 1.0, 5.0, 15.0
wafer_radius = 2.5
deep_L = 8.0
tilt_deg = 30.0
T = 1200.0
p_torr = 1e-3
diameter_nm = 0.4
lattice_nm = 0.565
mass_u = 69.72
rng = np.random.default_rng(7)


def limit_angle(depth):
    return np.arctan(2 * R / depth)


def open_fraction(theta, depth):
    x = depth * np.tan(theta) / (2 * R)
    if x >= 1:
        return 0.0
    return 2 / np.pi * (np.arccos(x) - x * np.sqrt(1 - x * x))


def direct_share(depth):
    return np.tan(0.5 * np.arctan2(2 * R, depth))**2


# Grid of melt points, used for explicit ray tracing
n_grid = 1200
axis_pts = (np.arange(n_grid) + 0.5) / n_grid * 2 * R - R
gx, gy = np.meshgrid(axis_pts, axis_pts)
in_melt = gx**2 + gy**2 <= R**2
mx, my = gx[in_melt], gy[in_melt]


def traced_fraction(theta, depth):
    clear = np.ones(mx.size, dtype=bool)
    for height in np.linspace(0, depth, 6)[1:]:
        clear &= (mx + height * np.tan(theta))**2 + my**2 <= R**2
    at_lip = (mx + depth * np.tan(theta))**2 + my**2 <= R**2
    assert np.array_equal(clear, at_lip)  # clearing the lip is sufficient
    return clear.mean()


# Sharp cutoff, for two melt depths
for depth in (L, deep_L):
    edge = limit_angle(depth)
    assert traced_fraction(edge - np.radians(0.2), depth) > 0
    assert traced_fraction(edge + np.radians(0.02), depth) == 0

sample_degrees = (0, 5, 10, 15, 20)
for deg in sample_degrees:
    angle = np.radians(deg)
    assert abs(traced_fraction(angle, L) - open_fraction(angle, L)) < 2e-3

theta_m = limit_angle(L)
share = direct_share(L)
share_quad = quad(lambda a: open_fraction(a, L) * np.sin(2 * a), 0, theta_m)[0]
assert abs(share - share_quad) < 1e-7


# View of the melt from a point on the substrate plane
def visible_from(radius):
    step = L / (L + D)
    lip_x = mx + (radius - mx) * step
    lip_y = my - my * step
    return (lip_x**2 + lip_y**2 <= R**2).mean()


reach = R + 2 * R * D / L
assert visible_from(reach - 0.1) > 0
assert visible_from(reach + 0.1) == 0
assert visible_from(0.0) == 1.0
edge_view = visible_from(wafer_radius)

# Tilted crucible with horizontal melt: search over melt and lip points
slope = np.tan(np.radians(tilt_deg))
tilted_limit = np.arctan(2 * R / (L - R * slope))
azimuth = np.radians(np.arange(0, 360, 2))
lip_px, lip_py = R * np.cos(azimuth), R * np.sin(azimuth)
steepest = 0.0
for rad in np.linspace(0, R, 11):
    px = rad * np.cos(azimuth)[:, None]
    py = rad * np.sin(azimuth)[:, None]
    lateral = np.hypot(lip_px - px, lip_py - py)
    steepest = max(steepest, (lateral / (L - px * slope)).max())
assert abs(np.arctan(steepest) - tilted_limit) < 1e-6

# Atom tracing with diffuse, lossless walls; atoms back at the melt condense
n_atoms = 300000
rad = R * np.sqrt(rng.random(n_atoms))
phi = 2 * np.pi * rng.random(n_atoms)
x, y, z = rad * np.cos(phi), rad * np.sin(phi), np.zeros(n_atoms)
s2 = rng.random(n_atoms)
phi = 2 * np.pi * rng.random(n_atoms)
dx, dy = np.sqrt(s2) * np.cos(phi), np.sqrt(s2) * np.sin(phi)
dz = np.sqrt(1 - s2)
exit_cosines = []
for flight in range(5000):
    a = np.maximum(dx**2 + dy**2, 1e-30)
    b = x * dx + y * dy
    c = np.minimum(x**2 + y**2 - R**2, 0)
    t = (-b + np.sqrt(b * b - a * c)) / a
    z_hit = z + t * dz
    exit_cosines.append(dz[z_hit >= L])
    wall = (z_hit > 0) & (z_hit < L)
    x, y, z = (x + t * dx)[wall], (y + t * dy)[wall], z_hit[wall]
    if x.size == 0:
        break
    norm = np.hypot(x, y)
    x, y = x * R / norm, y * R / norm
    s2 = rng.random(x.size)
    phi = 2 * np.pi * rng.random(x.size)
    inward = np.sqrt(1 - s2)
    around = np.sqrt(s2) * np.cos(phi)
    dx = (-inward * x - around * y) / R
    dy = (-inward * y + around * x) / R
    dz = np.sqrt(s2) * np.sin(phi)
assert x.size == 0
direct_cosines = exit_cosines[0]
all_cosines = np.concatenate(exit_cosines)
escape_traced = all_cosines.size / n_atoms
beyond = (all_cosines < np.cos(theta_m)).mean()
assert direct_cosines.min() >= np.cos(theta_m)
# tolerances are five standard deviations of the counting noise
noise = np.sqrt(share * (1 - share) / n_atoms)
assert abs(direct_cosines.size / n_atoms - share) < 5 * noise

# Same escape probability from a balance between wall rings
n_rings = 250
h = L / n_rings
low = np.arange(n_rings) * h
high = low + h
area_ratio = R / (2 * h)  # disc area over ring area
exchange = np.zeros((n_rings, n_rings))
for i in range(n_rings):
    for j in range(i + 1, n_rings):
        gap = (j - i - 1) * h
        value = area_ratio * (direct_share(gap) - 2 * direct_share(gap + h)
                              + direct_share(gap + 2 * h))
        exchange[i, j] = exchange[j, i] = value
    exchange[i, i] = 1 - 2 * area_ratio * (1 - direct_share(h))
to_lip = area_ratio * (direct_share(L - high) - direct_share(L - low))
to_melt = area_ratio * (direct_share(low) - direct_share(high))
assert np.allclose(exchange.sum(axis=1) + to_lip + to_melt, 1, atol=1e-9)
ring_escape = np.linalg.solve(np.eye(n_rings) - exchange, to_lip)
from_melt = direct_share(low) - direct_share(high)
escape = share + from_melt @ ring_escape
noise = np.sqrt(escape * (1 - escape) / n_atoms)
assert abs(escape - escape_traced) < 5 * noise + 5e-4  # ring width error

# Gallium evaporation, growth rate and gas collisions
pressure = p_torr * const.torr
mass = mass_u * const.atomic_mass
kT = const.k * T
evaporation = pressure / np.sqrt(2 * np.pi * mass * kT)
speed = np.sqrt(kT / mass)
mean_up = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
assert abs(pressure / kT * speed * mean_up / evaporation - 1) < 1e-7
H = L + D
axis_factor = R**2 / (R**2 + H**2)
axis_quad = quad(lambda q: 2 * q * H**2 / (q * q + H * H)**2, 0, R)[0]
assert abs(axis_factor / axis_quad - 1) < 1e-8
arrival = evaporation * axis_factor
site_density = 2 / (lattice_nm * 1e-9)**2
growth = arrival / site_density

v1 = rng.normal(size=(400000, 3))
v2 = rng.normal(size=(400000, 3))
speed_ratio = (np.linalg.norm(v1 - v2, axis=1).mean()
               / np.linalg.norm(v1, axis=1).mean())
assert abs(speed_ratio - np.sqrt(2)) < 0.01  # sampling noise
path_cm = 100 * kT / (np.sqrt(2) * np.pi * (diameter_nm * 1e-9)**2 * pressure)
scattered = 1 - np.exp(-L / path_cm)

print(f"crucible radius R = {R:.1f} cm")
print(f"melt depth below lip L = {L:.1f} cm")
print(f"limit slope 2R/L = {2 * R / L:.3f}")
print(f"limit angle = {np.degrees(theta_m):.3f} degrees")
for deg in sample_degrees:
    w = open_fraction(np.radians(deg), L)
    print(f"open fraction of melt at {deg} degrees = {w:.3f}")
print(f"direct share of evaporated atoms = {100 * share:.2f} percent")
print(f"lip to substrate D = {D:.1f} cm")
print(f"melt to substrate H = {H:.1f} cm")
print(f"largest radius reached directly on substrate plane = {reach:.2f} cm")
print("position angle of that radius from lip centre = "
      f"{np.degrees(np.arctan(reach / D)):.1f} degrees")
print(f"wafer radius = {wafer_radius:.1f} cm")
print(f"part of melt seen from wafer edge = {100 * edge_view:.0f} percent")
print(f"limit angle at melt depth {deep_L:.1f} cm = "
      f"{np.degrees(limit_angle(deep_L)):.1f} degrees")
print(f"Ga temperature (rough) = {T:.0f} K")
print(f"Ga vapour pressure (rough) = {p_torr:.1e} Torr")
print(f"Ga atomic mass = {mass_u:.2f} u")
print(f"GaAs lattice constant (rough) = {lattice_nm:.3f} nm")
print(f"evaporation flux at melt = {evaporation * 1e-4:.2e} atoms/(cm2 s)")
print(f"on-axis geometric factor = {axis_factor:.3e}")
print(f"direct flux at wafer centre = {arrival * 1e-4:.2e} atoms/(cm2 s)")
print(f"Ga site density of GaAs(001) = {site_density * 1e-4:.2e} per cm2")
print(f"growth rate from direct flux = {growth:.2f} monolayers/s")
print(f"total escape probability with walls = {100 * escape:.1f} percent")
print(f"direct part of emerging atoms = {100 * share / escape:.0f} percent")
print(f"emerging atoms beyond limit angle = {100 * beyond:.0f} percent")
print(f"collision diameter (rough) = {diameter_nm:.1f} nm")
print(f"mean free path in saturated vapour = {path_cm:.0f} cm")
print(f"scattered within depth L, high estimate = {100 * scattered:.0f} percent")
print(f"crucible tilt = {tilt_deg:.0f} degrees")
print(f"limit angle with tilt = {np.degrees(tilted_limit):.1f} degrees")
print("done: every assertion held")
```

Printed output:

```
crucible radius R = 1.0 cm
melt depth below lip L = 5.0 cm
limit slope 2R/L = 0.400
limit angle = 21.801 degrees
open fraction of melt at 0 degrees = 1.000
open fraction of melt at 5 degrees = 0.724
open fraction of melt at 10 degrees = 0.457
open fraction of melt at 15 degrees = 0.216
open fraction of melt at 20 degrees = 0.032
direct share of evaporated atoms = 3.71 percent
lip to substrate D = 15.0 cm
melt to substrate H = 20.0 cm
largest radius reached directly on substrate plane = 7.00 cm
position angle of that radius from lip centre = 25.0 degrees
wafer radius = 2.5 cm
part of melt seen from wafer edge = 73 percent
limit angle at melt depth 8.0 cm = 14.0 degrees
Ga temperature (rough) = 1200 K
Ga vapour pressure (rough) = 1.0e-03 Torr
Ga atomic mass = 69.72 u
GaAs lattice constant (rough) = 0.565 nm
evaporation flux at melt = 1.21e+17 atoms/(cm2 s)
on-axis geometric factor = 2.494e-03
direct flux at wafer centre = 3.03e+14 atoms/(cm2 s)
Ga site density of GaAs(001) = 6.27e+14 per cm2
growth rate from direct flux = 0.48 monolayers/s
total escape probability with walls = 31.1 percent
direct part of emerging atoms = 12 percent
emerging atoms beyond limit angle = 73 percent
collision diameter (rough) = 0.4 nm
mean free path in saturated vapour = 17 cm
scattered within depth L, high estimate = 25 percent
crucible tilt = 30 degrees
limit angle with tilt = 24.3 degrees
done: every assertion held
```
